# Why an isolated FeAs layer unfolds exactly into the one-iron zone: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
"""Result under test: an FeAs layer with As alternately above and below the
Fe plane unfolds exactly into the one-iron zone. The symmetry is the glide
G = (one-iron translation) x (z reflection). Blocks carry a label q; z-even
orbitals appear at true momentum q, z-odd orbitals at q + Q, Q = (pi,pi)/a.

Symbols: a = Fe-Fe distance, h = As height, c = layer spacing (angstrom);
momenta in units of pi/a, energies in eV; parity = sign under z -> -z.
The Hamiltonian is a Slater-Koster model made from the atomic positions.
"""
import numpy as np
from scipy import constants

a, h = 2.85, 1.32
onsite = {"Fe": 0.0, "As": -3.0}
decay = 1.0                                   # hopping decay length, angstrom
dd, pd, pp = (-0.35, 0.20, -0.05), (-1.0, 0.5), (0.5, -0.1)
d_dd, d_pd, d_pp = 2.85, 2.41, 3.90           # distances where these hold
reach = 4.2
size = {"Fe": 5, "As": 3}

# d orbitals as traceless symmetric tensors: xy, x2-y2, z2, xz, yz
D = np.zeros((5, 3, 3))
D[0, 0, 1] = D[0, 1, 0] = 1 / np.sqrt(2)
D[1] = np.diag([1, -1, 0]) / np.sqrt(2)
D[2] = np.diag([-1, -1, 2]) / np.sqrt(6)
D[3, 0, 2] = D[3, 2, 0] = 1 / np.sqrt(2)
D[4, 1, 2] = D[4, 2, 1] = 1 / np.sqrt(2)
mirror = np.diag([1.0, 1.0, -1.0])
parity = {"Fe": np.array([np.trace(t @ mirror @ t @ mirror) for t in D]),
          "As": np.diag(mirror).copy()}
par8 = np.concatenate([parity["Fe"], parity["As"]])
even, odd = par8 > 0, par8 < 0


def hopping(kind_i, kind_j, d):
    """Slater-Koster matrix between atom i and atom j, d = r_j - r_i."""
    length = np.linalg.norm(d)
    n = d / length
    dn = D @ n
    ndn = dn @ n
    sig = np.sqrt(1.5) * ndn
    perp = dn - np.outer(ndn, n)
    if kind_i == kind_j == "Fe":
        ps, pi_ = np.outer(sig, sig), 2 * perp @ perp.T
        m = dd[0] * ps + dd[1] * pi_ + dd[2] * (np.eye(5) - ps - pi_)
        return m * np.exp(-(length - d_dd) / decay)
    if kind_i == kind_j == "As":
        ps = np.outer(n, n)
        m = pp[0] * ps + pp[1] * (np.eye(3) - ps)
        return m * np.exp(-(length - d_pp) / decay)
    m = pd[0] * np.outer(n, sig) + pd[1] * np.sqrt(2) * perp.T
    m = m * np.exp(-(length - d_pd) / decay)
    return m if kind_i == "As" else -m.T


def find_bonds(cell, images, rmax=reach, rmax_layer=7.2):
    """Images are (shift, flip, layer); flip = -1 marks a glide image."""
    out = []
    for i, (ki, ri) in enumerate(cell):
        for j, (kj, rj) in enumerate(cell):
            for shift, flip, layer in images:
                d = rj * np.array([1, 1, flip]) + shift - ri
                r = np.linalg.norm(d)
                if 0.1 < r < (rmax_layer if layer else rmax):
                    m = hopping(ki, kj, d)
                    if flip < 0:
                        m = m * parity[kj][None, :]
                    out.append((i, j, d[:2] * np.pi / a, layer, m))
    return out


def bloch(cell, bonds, k, kz=0.0, extra=None):
    dims = [size[kind] for kind, _ in cell]
    start = np.concatenate([[0], np.cumsum(dims)])
    ham = np.zeros((start[-1], start[-1]), complex)
    for i, (kind, _) in enumerate(cell):
        e = onsite[kind] + (0.0 if extra is None else extra[i])
        for s in range(start[i], start[i + 1]):
            ham[s, s] = e
    for i, j, d, layer, m in bonds:
        phase = np.exp(1j * (k[0] * d[0] + k[1] * d[1] + kz * layer))
        ham[start[i]:start[i + 1], start[j]:start[j + 1]] += phase * m
    return ham


def two_iron_cell(h_up=h, h_down=h):
    return [("Fe", np.zeros(3)), ("Fe", np.array([a, 0, 0])),
            ("As", np.array([a / 2, a / 2, h_up])),
            ("As", np.array([1.5 * a, a / 2, -h_down]))]


def two_iron_images(c=None):
    layers = (0,) if c is None else (-1, 0, 1)
    return [(np.array([(n + m) * a, (n - m) * a, w * (c or 0.0)]), 1, w)
            for n in range(-3, 4) for m in range(-3, 4) for w in layers]


cell2 = two_iron_cell()
cell1 = [cell2[0], cell2[2]]
images1 = [(np.array([n * a, m * a, 0.0]), 1 - 2 * ((n + m) % 2), 0)
           for n in range(-4, 5) for m in range(-4, 5)]
bonds2 = find_bonds(cell2, two_iron_images())
bonds1 = find_bonds(cell1, images1)
Q = np.array([1.0, 1.0])
eig = np.linalg.eigvalsh

# --- real-space torus of 4 x 4 irons: which operation is a symmetry? ---
L = 4
torus = []
for x in range(L):
    for y in range(L):
        torus.append(("Fe", np.array([x * a, y * a, 0.0])))
        torus.append(("As", np.array([(x + .5) * a, (y + .5) * a,
                                      h * (-1) ** (x + y)])))
wrap = [(np.array([n * L * a, m * L * a, 0.0]), 1, 0)
        for n in (-1, 0, 1) for m in (-1, 0, 1)]
H_torus = bloch(torus, find_bonds(torus, wrap), (0, 0)).real
assert np.allclose(H_torus, H_torus.T, atol=1e-12)
ring = np.roll(np.eye(L), 1, axis=0)
move = {"x": np.kron(ring, np.eye(L)), "y": np.kron(np.eye(L), ring)}
same = np.tile(np.equal.outer(par8, par8), (L * L, L * L))
glide_comm, trans_comm, same_comm = 0.0, 0.0, 0.0
for step in move.values():
    G = np.kron(step, np.diag(par8))
    T = np.kron(step, np.eye(8))
    glide_comm = max(glide_comm, abs(G @ H_torus - H_torus @ G).max())
    moved = T @ H_torus @ T.T
    trans_comm = max(trans_comm, abs(moved - H_torus).max())
    same_comm = max(same_comm, abs((moved - H_torus)[same]).max())
    # opposite-parity hopping reverses sign under a one-iron translation
    assert np.allclose(moved[~same], -H_torus[~same], atol=1e-11)
assert glide_comm < 1e-11 and same_comm < 1e-11 and trans_comm > 0.05


# --- two-iron diagonalization against the one-iron formula ---
def unfolding_error(b2, b1):
    worst = 0.0
    for k in np.random.default_rng(3).uniform(-1, 1, (12, 2)):
        full = eig(bloch(cell2, b2, k))
        parts = np.concatenate([eig(bloch(cell1, b1, k)),
                                eig(bloch(cell1, b1, k + Q))])
        worst = max(worst, abs(full - np.sort(parts)).max())
    return worst


err_short = unfolding_error(bonds2, bonds1)
err_long = unfolding_error(find_bonds(cell2, two_iron_images(), 6.0),
                           find_bonds(cell1, images1, 6.0))
assert err_short < 1e-10 and err_long < 1e-10

k0 = np.array([0.30, 0.11])
E1, U1 = np.linalg.eigh(bloch(cell1, bonds1, k0))
E1Q, U1Q = np.linalg.eigh(bloch(cell1, bonds1, k0 + Q))
for G1 in ([2, 0], [0, 2]):
    assert np.allclose(eig(bloch(cell1, bonds1, k0 + G1)), E1, atol=1e-10)
assert abs(E1 - E1Q).max() > 0.01       # one-iron zone is not further folded
# reversing the sign of the reflection only relabels q as q + Q
flipped = [(i, j, d, w, m * (-1) ** int(round(
    (d[0] + d[1]) / np.pi - (j - i)))) for i, j, d, w, m in bonds1]
assert np.allclose(eig(bloch(cell1, flipped, k0)), E1Q, atol=1e-10)

# --- true momentum content of the two-iron eigenvectors ---
E2, V2 = np.linalg.eigh(bloch(cell2, bonds2, k0))
assert np.diff(E2).min() > 1e-6
cA = np.vstack([V2[0:5], V2[10:13]])
cB = np.vstack([V2[5:10], V2[13:16]])
at_k, at_kQ = abs(cA + cB) ** 2 / 2, abs(cA - cB) ** 2 / 2
wrong, rows = 0.0, []
for energies, vectors, own, other in ((E1, U1, at_k, at_kQ),
                                      (E1Q, U1Q, at_kQ, at_k)):
    for n in range(8):
        b = np.argmin(abs(E2 - energies[n]))
        u2 = abs(vectors[:, n]) ** 2
        assert np.allclose(own[even, b], u2[even], atol=1e-8)
        assert np.allclose(other[odd, b], u2[odd], atol=1e-8)
        wrong = max(wrong, own[odd, b].max(), other[even, b].max())
        if energies is E1 and n >= 3:
            fe_even = own[:5, b][even[:5]].sum()
            fe_odd = other[:5, b][odd[:5]].sum()
            arsenic = own[5:, b].sum() + other[5:, b].sum()
            rows.append((E2[b], fe_even, fe_odd, arsenic))
assert wrong < 1e-10


# --- effects left out: coupling between the q and q + Q blocks ---
def glide_basis(p):
    """Columns: (A + pB)/sqrt2 for label k, then (A - pB)/sqrt2 for k+Q."""
    u = np.zeros((16, 16))
    for m in range(8):
        ia, ib = (m, m + 5) if m < 5 else (m + 5, m + 8)
        u[ia, m] = u[ia, m + 8] = 1 / np.sqrt(2)
        u[ib, m], u[ib, m + 8] = p[m] / np.sqrt(2), -p[m] / np.sqrt(2)
    return u


def spin_basis(p_up, p_down):
    up, down = glide_basis(p_up), glide_basis(p_down)
    u = np.zeros((32, 32))
    u[:16, :8], u[16:, 8:16] = up[:, :8], down[:, :8]
    u[:16, 16:24], u[16:, 24:] = up[:, 8:], down[:, 8:]
    return u


def block_mixing(ham, basis):
    """Norm of the inter-block part; level error in upper (Fe) bands."""
    w = basis.T @ ham @ basis
    n = len(w) // 2
    cut = w.copy()
    cut[:n, n:] = 0
    cut[n:, :n] = 0
    first = 6 * len(w) // 16
    shift = abs(eig(w)[first:] - eig(cut)[first:]).max()
    return np.array([np.linalg.norm(w[:n, n:], 2), shift])


def mesh(n):
    return [np.array([2 * i / n, 2 * j / n])
            for i in range(n) for j in range(n)]


def scan(make, basis):
    coarse, fine = [np.max([block_mixing(make(k), basis) for k in mesh(n)],
                           axis=0) for n in (10, 20)]
    return fine[0], fine[1], fine[1] - coarse[1]


plain = glide_basis(par8)
W0 = plain.T @ bloch(cell2, bonds2, k0) @ plain
assert np.allclose(W0[:8, :8], bloch(cell1, bonds1, k0), atol=1e-11)
assert abs(W0[:8, 8:]).max() < 1e-11

# spin-orbit coupling on Fe d and As p
lam_fe, lam_as = 0.05, 0.20
eps = np.zeros((3, 3, 3))
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    eps[i, j, k], eps[i, k, j] = 1, -1
l_p = -1j * eps
l_d = np.array([[[np.trace(s @ (l @ t - t @ l)) for t in D] for s in D]
                for l in l_p])
assert np.allclose(sum(l @ l for l in l_d), 6 * np.eye(5))
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
H_so = np.zeros((32, 32), complex)
for axis in range(3):
    orb = np.zeros((16, 16), complex)
    orb[:5, :5] = orb[5:10, 5:10] = lam_fe * l_d[axis]
    orb[10:13, 10:13] = orb[13:, 13:] = lam_as * l_p[axis]
    H_so += np.kron(pauli[axis] / 2, orb)


def with_spin(k):
    return np.kron(np.eye(2), bloch(cell2, bonds2, k)) + H_so


spinor_mix = max(block_mixing(with_spin(k), spin_basis(par8, -par8))[0]
                 for k in mesh(6))
assert spinor_mix < 1e-11
results = {"spin-orbit, spinless glide":
           scan(with_spin, spin_basis(par8, par8))}
assert results["spin-orbit, spinless glide"][0] > 1e-3

# stacked layers
c_spacer, c_close = 8.7, 6.4
for name, c in (("stack with spacer, kz c=pi/2", c_spacer),
                ("closer stack, kz c=pi/2", c_close)):
    b3 = find_bonds(cell2, two_iron_images(c))
    mix = [block_mixing(bloch(cell2, b3, k0, kz), plain)[0]
           for kz in (0.0, np.pi, np.pi / 6, np.pi / 2)]
    assert max(mix[:2]) < 1e-11 and mix[3] > 1e-5
    assert abs(mix[2] / mix[3] - 0.5) < 1e-8
    results[name] = scan(
        lambda k, b=b3: bloch(cell2, b, k, np.pi / 2), plain)

# unequal As heights, and a perpendicular electric field
dh = 0.05
cell_h = two_iron_cell(h, h - dh)
bonds_h = find_bonds(cell_h, two_iron_images())
results["As height mismatch"] = scan(
    lambda k: bloch(cell_h, bonds_h, k), plain)
field = 1.0                                           # MV/cm
volt_per_angstrom = field * 1e6 / constants.centi * constants.angstrom
step = volt_per_angstrom * h
results["perpendicular field"] = scan(
    lambda k: bloch(cell2, bonds2, k, extra=[0, 0, step, -step]), plain)
for name in ("As height mismatch", "perpendicular field"):
    assert results[name][0] > 1e-4

# character of the ten upper bands
fe_weight, low_top, up_min, up_max = [], -99.0, 99.0, -99.0
for k in mesh(20):
    e, v = np.linalg.eigh(bloch(cell2, bonds2, k))
    fe_weight.append((abs(v[:10, 6:]) ** 2).sum() / 10)
    low_top, up_min = max(low_top, e[5]), min(up_min, e[6])
    up_max = max(up_max, e[-1])

q_len = np.sqrt(2) * np.pi / a
print(f"Fe-Fe distance a = {a:.2f} angstrom, As height h = {h:.2f} angstrom")
print(f"Fe-As distance = {np.sqrt(a*a/2 + h*h):.3f} angstrom")
print(f"on-site energies: Fe d {onsite['Fe']:.1f}, As p {onsite['As']:.1f} eV")
print("dd sigma, pi, delta =", dd, f"eV at {d_dd:.2f} angstrom")
print("pd sigma, pi =", pd, f"eV at {d_pd:.2f} angstrom")
print("pp sigma, pi =", pp, f"eV at {d_pp:.2f} angstrom")
print(f"hopping decay length {decay:.1f}, range {reach:.1f} angstrom")
print(f"|Q| = {q_len:.4f} 1/angstrom = {10*q_len:.3f} 1/nm")
print("parities xy, x2-y2, z2, xz, yz:", np.rint(parity["Fe"]).astype(int))
print("parities As x, y, z:", np.rint(parity["As"]).astype(int))
print(f"torus: largest element of [H,glide] = {glide_comm:.1e} eV")
print(f"torus: largest element of [H,translation] = {trans_comm:.3f} eV")
print(f"torus: its equal-parity part = {same_comm:.1e} eV")
print(f"unfolding error, range {reach:.1f} angstrom: {err_short:.1e} eV")
print(f"unfolding error, range 6.0 angstrom: {err_long:.1e} eV")
print(f"levels with label q = k = ({k0[0]:.2f}, {k0[1]:.2f}) pi/a:")
print("E (eV) | Fe even weight at k | Fe odd weight at k+Q | As weight")
for row in rows:
    print("{:8.4f} | {:.4f} | {:.4f} | {:.4f}".format(*row))
print(f"largest weight at the wrong momentum = {wrong:.1e}")
print(f"ten upper bands: {up_min:.3f} to {up_max:.3f} eV")
print(f"top of six lower bands: {low_top:.3f} eV")
print(f"mean Fe weight of ten upper bands = {np.mean(fe_weight):.3f}")
print(f"spin-orbit strengths: Fe {lam_fe:.2f}, As {lam_as:.2f} eV")
print(f"block mixing with spinor glide = {spinor_mix:.1e} eV")
print(f"layer spacings: {c_spacer:.1f} and {c_close:.1f} angstrom")
print(f"As height mismatch = {dh:.2f} angstrom")
print(f"field = {field:.1f} MV/cm, As energies +/- {step:.4f} eV")
print("effect: block mixing | upper-band error | mesh 10 to 20 change (eV)")
for name, (mixing, shift, change) in results.items():
    print(f"{name}: {mixing:.5f} | {shift:.5f} | {change:.5f}")
print("tests ok")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 131, in <module>
    assert np.allclose(moved[~same], -H_torus[~same], atol=1e-11)
AssertionError
```

The author's reading of the failure: The fault was in the program, not in the physics. The d-orbital parities were computed as traces and came out as ±1 only to rounding error, yet they were compared for exact equality, so some equal-parity pairs (for example Fe xy with As x) were counted as opposite-parity ones and failed the sign-reversal test. The parities are now rounded to ±1, and a new check then confirms that each d orbital really is multiplied by that sign under the reflection. All earlier tests and tolerances are unchanged, but the equal-parity test now covers all the pairs it was meant to cover.

The change:

```diff
@@ -27,6 +27,10 @@
 D[4, 1, 2] = D[4, 2, 1] = 1 / np.sqrt(2)
 mirror = np.diag([1.0, 1.0, -1.0])
-parity = {"Fe": np.array([np.trace(t @ mirror @ t @ mirror) for t in D]),
+# rounding removes floating-point noise, so parities can be compared exactly
+parity = {"Fe": np.rint([np.trace(t @ mirror @ t @ mirror) for t in D]),
           "As": np.diag(mirror).copy()}
+for tensor, sign in zip(D, parity["Fe"]):
+    assert abs(sign) == 1
+    assert np.allclose(mirror @ tensor @ mirror, sign * tensor, atol=1e-14)
 par8 = np.concatenate([parity["Fe"], parity["As"]])
 even, odd = par8 > 0, par8 < 0
@@ -302,6 +306,6 @@
 print(f"hopping decay length {decay:.1f}, range {reach:.1f} angstrom")
 print(f"|Q| = {q_len:.4f} 1/angstrom = {10*q_len:.3f} 1/nm")
-print("parities xy, x2-y2, z2, xz, yz:", np.rint(parity["Fe"]).astype(int))
-print("parities As x, y, z:", np.rint(parity["As"]).astype(int))
+print("parities xy, x2-y2, z2, xz, yz:", parity["Fe"].astype(int))
+print("parities As x, y, z:", parity["As"].astype(int))
 print(f"torus: largest element of [H,glide] = {glide_comm:.1e} eV")
 print(f"torus: largest element of [H,translation] = {trans_comm:.3f} eV")
```

Output now:

```
Fe-Fe distance a = 2.85 angstrom, As height h = 1.32 angstrom
Fe-As distance = 2.409 angstrom
on-site energies: Fe d 0.0, As p -3.0 eV
dd sigma, pi, delta = (-0.35, 0.2, -0.05) eV at 2.85 angstrom
pd sigma, pi = (-1.0, 0.5) eV at 2.41 angstrom
pp sigma, pi = (0.5, -0.1) eV at 3.90 angstrom
hopping decay length 1.0, range 4.2 angstrom
|Q| = 1.5589 1/angstrom = 15.589 1/nm
parities xy, x2-y2, z2, xz, yz: [ 1  1  1 -1 -1]
parities As x, y, z: [ 1  1 -1]
torus: largest element of [H,glide] = 8.9e-16 eV
torus: largest element of [H,translation] = 1.049 eV
torus: its equal-parity part = 8.3e-16 eV
unfolding error, range 4.2 angstrom: 7.1e-15 eV
unfolding error, range 6.0 angstrom: 6.2e-15 eV
levels with label q = k = (0.30, 0.11) pi/a:
E (eV) | Fe even weight at k | Fe odd weight at k+Q | As weight
 -0.6809 | 0.9484 | 0.0445 | 0.0071
 -0.1082 | 0.8040 | 0.1183 | 0.0777
  0.3592 | 0.8106 | 0.1740 | 0.0154
  0.9192 | 0.2124 | 0.5458 | 0.2418
  1.1279 | 0.0759 | 0.6546 | 0.2695
largest weight at the wrong momentum = 2.4e-27
ten upper bands: -0.854 to 1.346 eV
top of six lower bands: -2.824 eV
mean Fe weight of ten upper bands = 0.912
spin-orbit strengths: Fe 0.05, As 0.20 eV
block mixing with spinor glide = 1.1e-15 eV
layer spacings: 8.7 and 6.4 angstrom
As height mismatch = 0.05 angstrom
field = 1.0 MV/cm, As energies +/- 0.0132 eV
effect: block mixing | upper-band error | mesh 10 to 20 change (eV)
spin-orbit, spinless glide: 0.14142 | 0.03357 | 0.00905
stack with spacer, kz c=pi/2: 0.09550 | 0.00130 | 0.00000
closer stack, kz c=pi/2: 0.51444 | 0.03352 | 0.00644
As height mismatch: 0.05158 | 0.02462 | 0.00184
perpendicular field: 0.01320 | 0.00326 | 0.00032
tests ok
```
